# In-plane surface stress from the slab dipole correction: verification in Python

```python
"""Surface stress from the slab dipole correction.

Result under test (Hartree atomic units, e = 1):
    E_d = 2 pi M^2/(A L),   tau_d = (dE_d/dA at fixed L, M) = -2 pi m^2/L
A: cell area, L: cell height, M: total dipole per cell along z, m = M/A.
Independent roads: lattice sums with 3D and 2D periodicity under finite strain,
and finite area differences of a self-consistent two-electron Hartree slab.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import erf, erfc

pi = np.pi

# ---------- Gaussian charges: isolated slab versus periodic stack ----------
fractions = np.array([[0.10, 0.20], [0.55, 0.35], [0.30, 0.80], [0.75, 0.65]])
heights = np.array([1.8, 0.4, -1.5, -0.7])
charges0 = np.array([1.0, -0.6, -0.9, 0.5])
width = 0.5
cell0 = np.array([[5.0, 0.0], [1.0, 4.5]])
height0 = 24.0


def isolation_energy(cell, height, charges):
    """Energy with 2D periodicity minus energy with 3D periodicity."""
    area = abs(np.linalg.det(cell))
    positions = fractions @ cell
    integers = np.array([(i, j) for i in range(-12, 13) for j in range(-12, 13)])
    g = integers @ (2 * pi * np.linalg.inv(cell).T)
    gz = 2 * pi / height * np.arange(-48, 49)
    phases = np.exp(1j * g @ positions.T)
    structure = (phases * charges) @ np.exp(1j * np.outer(heights, gz))
    g2 = np.sum(g**2, axis=1)[:, None] + gz[None, :]**2
    g2[g2 < 1e-14] = np.inf
    stack = 2 * pi / (area * height) * np.sum(
        abs(structure)**2 * np.exp(-g2 * width**2) / g2)

    lateral = g[np.any(integers != 0, axis=1)]
    norm = np.linalg.norm(lateral, axis=1)
    single = 0.0
    for i in range(len(charges)):
        for j in range(len(charges)):
            dz = heights[i] - heights[j]
            u = dz / (2 * width)
            profile = 0.5 * (np.exp(norm * dz) * erfc(norm * width + u)
                             + np.exp(-norm * dz) * erfc(norm * width - u))
            wave = np.cos(lateral @ (positions[i] - positions[j]))
            pair = 2 * pi / area * np.sum(wave * profile / norm)
            pair -= 2 * pi / area * (
                dz * erf(u) + 2 * width / np.sqrt(pi) * np.exp(-u**2))
            single += 0.5 * charges[i] * charges[j] * pair
    return single - stack


lattice_area = abs(np.linalg.det(cell0))
lattice_dipole = charges0 @ heights
lattice_m = lattice_dipole / lattice_area
lattice_tau = -2 * pi * lattice_m**2 / height0
lattice_energy = isolation_energy(cell0, height0, charges0)
assert abs(lattice_energy / (2 * pi * lattice_dipole**2
                            / (lattice_area * height0)) - 1) < 1e-7


def strain_slope(direction, fixed_density=False, fixed_volume=False):
    step = 1e-3
    values = []
    for sign in (1, -1):
        deformation = np.eye(2) + sign * step * np.array(direction)
        ratio = np.linalg.det(deformation)
        values.append(isolation_energy(
            cell0 @ deformation,
            height0 / ratio if fixed_volume else height0,
            charges0 * ratio if fixed_density else charges0))
    return (values[0] - values[1]) / (2 * step * lattice_area)


xx, yy, xy = [[1, 0], [0, 0]], [[0, 0], [0, 1]], [[0, 1], [1, 0]]
stress_xx, stress_yy, stress_xy = [strain_slope(d) for d in (xx, yy, xy)]
stress_equal = strain_slope([[1, 0], [0, 1]])
stress_fixed_m = strain_slope(xx, fixed_density=True)
stress_fixed_volume = strain_slope(xx, fixed_volume=True)
scale = abs(lattice_tau)
# Central differences have a relative error of order step squared.
assert abs(stress_xx - lattice_tau) < 1e-5 * scale
assert abs(stress_yy - lattice_tau) < 1e-5 * scale
assert abs(stress_xy) < 1e-5 * scale
assert abs(stress_equal - 2 * lattice_tau) < 2e-5 * scale
assert abs(stress_fixed_m + lattice_tau) < 1e-5 * scale
assert abs(stress_fixed_volume) < 1e-5 * scale


# ---------- Self-consistent Hartree slab, two electrons per cell ----------
def solve_slab(area, height, corrected=True, field=0.0):
    spacing = 0.15
    count = int(round(height / spacing))
    z = (np.arange(count) - count // 2) * spacing
    g2 = (2 * pi * np.fft.fftfreq(count, spacing))**2
    kinetic = np.fft.ifft(0.5 * g2[:, None] * np.fft.fft(
        np.eye(count), axis=0), axis=0).real
    kinetic = 0.5 * (kinetic + kinetic.T)
    inverse_g2 = np.zeros(count)
    inverse_g2[1:] = 1 / g2[1:]
    ions = sum(np.exp(-(z - c)**2 / (2 * 0.6**2)) for c in (-1.2, 1.2))
    ions *= 2 / (spacing * ions.sum())
    # Short-range ion potentials averaged over the plane scale as 1/area.
    local = -(36 * np.exp(-(z + 1.2)**2 / 2)
              + 24 * np.exp(-(z - 1.2)**2 / 2)) / area

    def electrostatics(density):
        charge = ions - density
        phi = np.fft.ifft(4 * pi * np.fft.fft(charge) * inverse_g2).real / area
        return charge, phi, spacing * np.sum(z * charge)

    density = ions.copy()
    for _ in range(400):
        charge, phi, dipole = electrostatics(density)
        slope = field - (4 * pi * dipole / (area * height) if corrected else 0)
        potential = local - phi + slope * z
        _, vectors = eigh(kinetic + np.diag(potential), subset_by_index=[0, 0])
        orbital = vectors[:, 0]
        new_density = 2 * orbital**2 / spacing
        change = np.max(abs(new_density - density))
        if change < 1e-11:
            break
        density += 0.4 * (new_density - density)
    assert change < 1e-11
    charge, phi, dipole = electrostatics(new_density)
    local_energy = spacing * np.sum(new_density * local)
    hartree = 0.5 * spacing * np.sum(charge * phi)
    correction = 2 * pi * dipole**2 / (area * height) if corrected else 0.0
    energy = (2 * orbital @ kinetic @ orbital + local_energy + hartree
              + correction - field * dipole)
    return dict(energy=energy, dipole=dipole, correction=correction,
                other_slope=-(local_energy + hartree) / area, z=z, phi=phi)


model_area, model_height = 30.0, 24.0
base = solve_slab(model_area, model_height)
tall = solve_slab(model_area, 36.0)
bare = solve_slab(model_area, model_height, corrected=False)
bare_tall = solve_slab(model_area, 36.0, corrected=False)
model_tau = -2 * pi * (base["dipole"] / model_area)**2 / model_height

# The periodic potential has the predicted slope in the vacuum.
left, right = [np.argmin(abs(bare["z"] - p)) for p in (9.0, 10.5)]
vacuum_slope = ((bare["phi"][right] - bare["phi"][left])
                / (bare["z"][right] - bare["z"][left]))
predicted_slope = -4 * pi * bare["dipole"] / (model_area * model_height)
assert abs(vacuum_slope / predicted_slope - 1) < 1e-3

# Full area derivative, with the density free to respond.
step = 0.004 * model_area
runs = {k: solve_slab(model_area + k * step, model_height)
        for k in (-2, -1, 1, 2)}


def area_derivative(key):
    return (runs[-2][key] - 8 * runs[-1][key] + 8 * runs[1][key]
            - runs[2][key]) / (12 * step)


full_slope = area_derivative("energy")
measured_tau = full_slope - base["other_slope"]
dipole_response = area_derivative("dipole") * model_area / base["dipole"]
naive_tau = area_derivative("correction")
assert abs(measured_tau / model_tau - 1) < 1e-3
assert abs(dipole_response) > 1e-3
assert abs(naive_tau / model_tau - 1) > 1e-3

# Correction makes the surface stress independent of cell height.
tall_tau = -2 * pi * (tall["dipole"] / model_area)**2 / 36.0
corrected_shift = (tall["other_slope"] + tall_tau
                   - base["other_slope"] - model_tau)
bare_shift = bare_tall["other_slope"] - bare["other_slope"]
assert abs(corrected_shift) < 1e-3 * abs(model_tau)
assert abs(bare_shift) > 0.1 * abs(model_tau)

# Linear polarization by the artificial field; 10% allows for nonlinearity.
probe = 0.001
alpha = (solve_slab(model_area, model_height, field=probe)["dipole"]
         - solve_slab(model_area, model_height, field=-probe)["dipole"])
alpha /= -2 * probe if alpha < 0 else 2 * probe
# The coupling -field*M must raise M when the field is positive.
assert solve_slab(model_area, model_height, field=probe)["dipole"] > base["dipole"]
bare_prediction = base["dipole"] / (
    1 - 4 * pi * alpha / (model_area * model_height))
assert abs(bare["dipole"] - bare_prediction) < 0.1 * abs(
    bare["dipole"] - base["dipole"])
added_later = bare["energy"] + 2 * pi * bare["dipole"]**2 / (
    model_area * model_height)
late_error = added_later - base["energy"]
artificial_field = 4 * pi * bare["dipole"] / (model_area * model_height)
late_prediction = 0.5 * alpha * artificial_field**2
assert abs(late_error / late_prediction - 1) < 0.1

# Ideal conductor made of many sheets: find charges that level its potential.
conductor_t, sheets, test_field = 7.0, 41, 0.02
sheet_z = np.linspace(-conductor_t / 2, conductor_t / 2, sheets)
matrix = np.zeros((sheets + 1, sheets + 1))
matrix[:-1, :-1] = -2 * pi * abs(sheet_z[:, None] - sheet_z[None, :])
matrix[:-1, -1] = -1
matrix[-1, :-1] = 1
sheet_charge = np.linalg.solve(matrix, np.append(test_field * sheet_z, 0))[:-1]
conductor_chi = sheet_charge @ sheet_z / test_field
assert abs(4 * pi * conductor_chi / conductor_t - 1) < 1e-8

# ---------- Example with rough round parameters ----------
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
work_high, work_low = 4.2, 2.2
length_nm, thickness_nm, area_nm2, temperature = 3.0, 1.0, 0.28, 300.0
step_v = work_high - work_low
m_au = step_v / hartree_ev / (4 * pi)
tau_au = -2 * pi * m_au**2 / (length_nm / bohr_nm)
tau_ev_nm2 = tau_au * hartree_ev / bohr_nm**2
tau_si = -const.epsilon_0 * step_v**2 / (2 * length_nm * 1e-9)
assert abs(tau_ev_nm2 * const.e * 1e18 / tau_si - 1) < 1e-7
m_e_nm = m_au / bohr_nm
energy_mev = -tau_ev_nm2 * area_nm2 * 1000
vacuum_nm = length_nm - thickness_nm
enlargement = length_nm / vacuum_nm
late_fraction = thickness_nm * length_nm / vacuum_nm**2
lattice_nm = np.sqrt(2 * area_nm2 / np.sqrt(3))
g_min = 4 * pi / (np.sqrt(3) * lattice_nm)
image_factor = np.exp(-g_min * vacuum_nm)
kappa = np.sqrt(2 * const.m_e * work_low * const.e) / const.hbar * 1e-9
tail_factor = np.exp(-2 * kappa * vacuum_nm / 2)
thermal_factor = np.exp(-work_low * const.e / (const.k * temperature))


def show(label, value, unit, form=".5g"):
    print(f"{label}: {value:{form}} {unit}")


print("LATTICE OF GAUSSIAN CHARGES (Hartree atomic units)")
show("cell area", lattice_area, "bohr^2")
show("cell height", height0, "bohr")
show("total dipole", lattice_dipole, "e bohr")
show("isolated minus periodic energy", lattice_energy, "Ha", ".6e")
show("formula -2 pi m^2/L", lattice_tau, "Ha/bohr^2", ".6e")
show("measured stress xx", stress_xx, "Ha/bohr^2", ".6e")
show("measured stress yy", stress_yy, "Ha/bohr^2", ".6e")
show("measured shear / formula size", stress_xy / scale, "(no unit)", ".1e")
show("xx with fixed dipole per area", stress_fixed_m, "Ha/bohr^2", ".6e")
show("xx at fixed volume / formula size", stress_fixed_volume / scale,
     "(no unit)", ".1e")
print("SELF-CONSISTENT HARTREE SLAB (Hartree atomic units)")
show("cell area", model_area, "bohr^2")
show("cell height", model_height, "bohr")
show("corrected dipole", base["dipole"], "e bohr")
show("d ln M / d ln A", dipole_response, "(no unit)")
show("full dE/dA", full_slope, "Ha/bohr^2", ".7e")
show("explicit part without correction", base["other_slope"], "Ha/bohr^2", ".7e")
show("difference of these two", measured_tau, "Ha/bohr^2", ".5e")
show("formula -2 pi m^2/L", model_tau, "Ha/bohr^2", ".5e")
show("correction term differentiated with M(A)", naive_tau, "Ha/bohr^2", ".5e")
show("stress change L=24 to 36, corrected", corrected_shift, "Ha/bohr^2", ".1e")
show("stress change L=24 to 36, uncorrected", bare_shift, "Ha/bohr^2", ".4e")
show("polarizability per cell", alpha, "bohr^3")
show("uncorrected dipole", bare["dipole"], "e bohr")
show("linear-response prediction", bare_prediction, "e bohr")
show("error if correction is added afterwards", late_error, "Ha", ".4e")
show("predicted error", late_prediction, "Ha", ".4e")
print("METAL SLAB WITH ONE ALKALI-COVERED FACE (rough parameters)")
show("work function, clean face", work_high, "eV")
show("work function, covered face", work_low, "eV")
show("cell height", length_nm, "nm")
show("slab thickness", thickness_nm, "nm")
show("cell area", area_nm2, "nm^2")
show("vacuum-level step", step_v, "V")
show("dipole per area", m_e_nm, "e/nm")
show("total dipole", m_e_nm * area_nm2, "e nm")
show("correction energy per cell", energy_mev, "meV")
show("surface stress", tau_ev_nm2, "eV/nm^2")
show("surface stress", tau_si, "N/m", ".4e")
show("cell-averaged stress", tau_si / (length_nm * 1e-9) / 1e6, "MPa")
show("uncorrected / corrected dipole, conductor", enlargement, "(no unit)")
show("late-correction error / correction energy, conductor", late_fraction, "(no unit)")
show("lateral image factor", image_factor, "(no unit)", ".1e")
show("electron tail factor at jump, square barrier", tail_factor, "(no unit)", ".1e")
show("temperature", temperature, "K")
show("thermal factor at covered face", thermal_factor, "(no unit)", ".1e")
print("tests ok")
```

It prints:

```
LATTICE OF GAUSSIAN CHARGES (Hartree atomic units)
cell area: 22.5 bohr^2
cell height: 24 bohr
total dipole: 2.56 e bohr
isolated minus periodic energy: 7.625460e-02 Ha
formula -2 pi m^2/L: -3.389093e-03 Ha/bohr^2
measured stress xx: -3.389097e-03 Ha/bohr^2
measured stress yy: -3.389097e-03 Ha/bohr^2
measured shear / formula size: -4.7e-11 (no unit)
xx with fixed dipole per area: 3.389093e-03 Ha/bohr^2
xx at fixed volume / formula size: 2.2e-10 (no unit)
SELF-CONSISTENT HARTREE SLAB (Hartree atomic units)
cell area: 30 bohr^2
cell height: 24 bohr
corrected dipole: 0.57722 e bohr
d ln M / d ln A: -0.2881 (no unit)
full dE/dA: 6.5290177e-02 Ha/bohr^2
explicit part without correction: 6.5387096e-02 Ha/bohr^2
difference of these two: -9.69191e-05 Ha/bohr^2
formula -2 pi m^2/L: -9.69190e-05 Ha/bohr^2
correction term differentiated with M(A): -1.52764e-04 Ha/bohr^2
stress change L=24 to 36, corrected: 1.8e-12 Ha/bohr^2
stress change L=24 to 36, uncorrected: -6.0290e-05 Ha/bohr^2
polarizability per cell: 5.7753 bohr^3
uncorrected dipole: 0.64155 e bohr
linear-response prediction: 0.64192 e bohr
error if correction is added afterwards: 3.5956e-04 Ha
predicted error: 3.6205e-04 Ha
METAL SLAB WITH ONE ALKALI-COVERED FACE (rough parameters)
work function, clean face: 4.2 eV
work function, covered face: 2.2 eV
cell height: 3 nm
slab thickness: 1 nm
cell area: 0.28 nm^2
vacuum-level step: 2 V
dipole per area: 0.11053 e/nm
total dipole: 0.030948 e nm
correction energy per cell: 10.316 meV
surface stress: -0.036842 eV/nm^2
surface stress: -5.9028e-03 N/m
cell-averaged stress: -1.9676 MPa
uncorrected / corrected dipole, conductor: 1.5 (no unit)
late-correction error / correction energy, conductor: 0.75 (no unit)
lateral image factor: 8.3e-12 (no unit)
electron tail factor at jump, square barrier: 2.5e-07 (no unit)
temperature: 300 K
thermal factor at covered face: 1.1e-37 (no unit)
tests ok
```
